# In-Plane Ferroelectric Order near a Parabolic Curie-Temperature Maximum: verification in Python

```python
"""
In-plane ferroelectric order in a film whose local Curie temperature has a
parabolic maximum, T0(z) = Tm - kappa z^2/2.  Free energy per area:
  F = integral [a0 (T-T0) P^2/2 + b P^4/4 + g P'^2/2] dz,  P along the film.
Result under test: order starts at Tc = Tm - dT, dT = sqrt(kappa g/(2 a0)),
in the mode exp(-z^2/(2 l^2)), l = (2 D/kappa)^(1/4), D = g/a0.
Lengths are in nm and temperatures in K unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_B
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvalsh, solve_banded
from scipy.optimize import brentq
from scipy.special import hyp1f1

# Round model parameters
curie_const = 1.0e5            # K
g = 1.0e-10                    # J m^3/C^2
b = 1.0e9                      # J m^5/C^4
Tm, half, fall = 350.0, 20.0, 100.0
T_use = 300.0
a0 = 1 / (epsilon_0 * curie_const)      # J m/(C^2 K)
D = g / a0 * 1e18                       # nm^2 K
kappa = 2 * fall / half**2              # K/nm^2
beta = b / a0                           # K m^4/C^2

# Derived formulas
dT = np.sqrt(kappa * D / 2)
ell = (2 * D / kappa) ** 0.25
Tc = Tm - dT


def one(z):
    return np.ones_like(z)


def parabola(z):
    return kappa * z**2 / 2


def grid_operator(drop, diffusion, half_width, n, stiff=one, soft=one):
    """Tridiagonal operator with free surfaces (P' = 0); eigenvalues Tm-T."""
    dz = 2 * half_width / n
    z = -half_width + dz * (np.arange(n) + 0.5)
    link = diffusion * stiff(z[:-1] + dz / 2) / dz**2
    w = soft(z)
    diag = w * drop(z)
    diag[:-1] += link
    diag[1:] += link
    return z, diag / w, -link / np.sqrt(w[:-1] * w[1:])


def levels(drop, diffusion, half_width, n, count=1, stiff=one, soft=one):
    _, d, e = grid_operator(drop, diffusion, half_width, n, stiff, soft)
    return eigh_tridiagonal(d, e, eigvals_only=True, select='i',
                            select_range=(0, count - 1))


# Spectrum and the two square-root exponents, from the discretized operator
num = levels(parabola, D, half, 2000, 3)
assert np.allclose(num, dT * np.array([1, 3, 5]), atol=1e-3)
num_kappa4 = levels(lambda z: 4 * parabola(z), D, half, 2000)[0]
num_g4 = levels(parabola, 4 * D, 2 * half, 4000)[0]
exp_kappa = np.log(num_kappa4 / num[0]) / np.log(4)
exp_g = np.log(num_g4 / num[0]) / np.log(4)
assert abs(exp_kappa - 0.5) < 1e-4 and abs(exp_g - 0.5) < 1e-4

# Completed square, checked on a trial shape that is not an eigenmode


def trial(z):
    return (1 + 0.2 * z) * np.exp(-z**2 / 50)


def trial_slope(z):
    return (0.2 - z * (1 + 0.2 * z) / 25) * np.exp(-z**2 / 50)


T_test = 352.0
direct = quad(lambda z: D * trial_slope(z)**2
              + (T_test - Tm + parabola(z)) * trial(z)**2, -50, 50, limit=200)[0]
square = quad(lambda z: D * (trial_slope(z) + z * trial(z) / ell**2)**2
              + (T_test - Tc) * trial(z)**2, -50, 50, limit=200)[0]
assert abs(direct / square - 1) < 1e-8

# Nonlinear profile, followed from just below Tc down to the use temperature.
# The grid raises Tc slightly, which hides most of the small deviation of the
# first amplitude ratio from one.
z, diag, off = grid_operator(parabola, D, half, 1001)
below = np.geomspace(0.05, Tc - T_use, 30)
P = np.sqrt(np.sqrt(2) * below[0] / beta) * np.exp(-z**2 / (2 * ell**2))
centre = []
for i, tau in enumerate(below):
    if i:
        P = P * np.sqrt(tau / below[i - 1])
    for _ in range(60):
        lin = diag + (Tc - tau - Tm)
        res = lin * P + beta * P**3
        res[:-1] += off * P[1:]
        res[1:] += off * P[:-1]
        band = np.zeros((3, z.size))
        band[0, 1:] = off
        band[1] = lin + 3 * beta * P**2
        band[2, :-1] = off
        step = solve_banded((1, 1), band, res)
        P = P - step
        if np.max(np.abs(step)) < 1e-11:
            break
    else:
        raise AssertionError("nonlinear solution did not converge")
    centre.append(P[z.size // 2])
amp_ratio = centre[0]**2 / (np.sqrt(2) * below[0] / beta)
assert abs(amp_ratio - 1) < 0.01
P_full = centre[-1]
P_mode = np.sqrt(np.sqrt(2) * (Tc - T_use) / beta)
P_local = np.sqrt((Tm - T_use) / beta)
assert 0 < P_full < P_local

# Out-of-plane polarization with shorted electrodes: depolarizing term added
eps_back = 10.0
n_z = 400
zz, dd, ee = grid_operator(parabola, D, half, n_z)
depol = curie_const / eps_back
matrix = np.diag(dd) + np.diag(ee, 1) + np.diag(ee, -1)
matrix += depol * (np.eye(n_z) - np.ones((n_z, n_z)) / n_z)
Tc_out = Tm - eigvalsh(matrix, subset_by_index=[0, 0])[0]
T_mean = Tm - fall / 3
variance = fall**2 * (1 / 5 - 1 / 9)
assert abs(Tc_out - T_mean - variance / depol) < 0.01
assert Tc_out < Tc

# Cosine profile with the same curvature and the same total fall
k_cos = np.sqrt(2 * kappa / fall)
cos_num = levels(lambda s: kappa / k_cos**2 * (1 - np.cos(k_cos * s)),
                 D, np.pi / k_cos, 3000)[0] - dT
cos_formula = -D * k_cos**2 / 16
assert abs(cos_num - cos_formula) < 2e-3

# Stiffness g or coefficient a0 larger by half at the surface
change = 0.5


def grow(s):
    return 1 + change * (s / half)**2


g_num = levels(parabola, D, half, 2000, stiff=grow)[0] - dT
a_num = levels(parabola, D, half, 2000, soft=grow)[0] - dT
g_formula = 3 * change * D / (4 * half**2)
a_formula = change * D / (4 * half**2)
assert abs(g_num - g_formula) < 5e-3 and abs(a_num - a_formula) < 5e-3

# Discrete lattice planes
cell = 0.4
lat_num = levels(parabola, D, half, round(2 * half / cell))[0] - dT
lat_formula = -kappa * cell**2 / 32
assert abs(lat_num - lat_formula) < 1e-4

# Free surfaces: even oscillator solution with zero slope at the surface


def slab_shift(h):
    x2 = (h / ell)**2
    alpha = brentq(lambda a: 4 * a * hyp1f1(a + 1, 1.5, x2)
                   - hyp1f1(a, 0.5, x2), 0, 0.25, xtol=1e-18)
    return -4 * alpha * dT


thin = 8.0
thin_num = levels(parabola, D, thin, 1600)[0] - dT
assert abs(thin_num - slab_shift(thin)) < 1e-3

# Misfit strain: eliminate the in-plane stresses at fixed strain u
s11, s12, Q11, Q12, u, p, x1, x2 = sp.symbols('s11 s12 Q11 Q12 u p x1 x2')
gibbs = (-s11 * (x1**2 + x2**2) / 2 - s12 * x1 * x2
         - Q11 * x1 * p**2 - Q12 * x2 * p**2)
stress = sp.solve([sp.diff(gibbs, x1) + u, sp.diff(gibbs, x2) + u], [x1, x2])
clamped = sp.expand(sp.simplify((gibbs + u * (x1 + x2)).subs(stress)))
coef = clamped.coeff(p, 2)
assert sp.simplify(coef + (Q11 + Q12) * u / (s11 + s12)) == 0
elastic = {s11: 8.0e-12, s12: -2.5e-12, Q11: 0.10, Q12: -0.04}
misfit = 1e-3
strain_shift = -2 * float(coef.subs(elastic).subs(u, misfit)) / a0
dT_strained = dT * np.sqrt(1 - strain_shift / fall)
misfit_flat = misfit * fall / strain_shift

# Flexoelectric softening, imperfect electrodes, domains
flexo, c44 = 1.0, 1.2e11                 # V, Pa
dT_flexo = dT * np.sqrt(1 - flexo**2 / (c44 * g))
screen, gap = 0.02, 1.0e4                # nm
electrode_shift = 2 * screen * curie_const / gap
domain = 100.0
domain_shift = D * (np.pi / domain)**2

# Thermal fluctuations of the layer amplitude, per e-fold of wave number
n2 = quad(lambda s: np.exp(-s**2 / ell**2), -50, 50)[0]
n4 = quad(lambda s: np.exp(-2 * s**2 / ell**2), -50, 50)[0]
assert abs(n4 / n2**2 * np.sqrt(2 * np.pi) * ell - 1) < 1e-8
ell_m = ell * 1e-9
fluct = (3 * k_B * Tc * b
         / (2 * np.pi * g * a0 * np.sqrt(2 * np.pi) * ell_m))
eps_around, q_ell = 1000.0, 0.3
stray = np.sqrt(np.pi) * ell_m**2 / (epsilon_0 * eps_around * g * q_ell)
angle_avg = quad(lambda t: 1 / (1 + stray * np.cos(t)**2), 0, np.pi,
                 points=[np.pi / 2], limit=200)[0] / np.pi
assert abs(angle_avg * np.sqrt(1 + stray) - 1) < 1e-6


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Curie constant", curie_const, "K")
show("gradient stiffness g", g, "J m^3/C^2")
show("quartic coefficient b", b, "J m^5/C^4")
show("coefficient a0", a0, "J m/(C^2 K)")
show("maximum Curie temperature Tm", Tm, "K")
show("half-thickness", half, "nm")
show("fall of T0, centre to surface", fall, "K")
show("curvature kappa", kappa, "K/nm^2")
show("D = g/a0", D, "nm^2 K")
show("mode length l", ell, "nm")
show("mode full width at half maximum", 2 * np.sqrt(2 * np.log(2)) * ell, "nm")
show("depression dT, formula", dT, "K", ".4f")
show("depression dT, discretized operator", num[0], "K", ".4f")
show("second level, discretized operator", num[1], "K", ".4f")
show("third level, discretized operator", num[2], "K", ".4f")
show("transition temperature Tc", Tc, "K", ".2f")
show("numerical exponent in kappa", exp_kappa, "", ".5f")
show("numerical exponent in g", exp_g, "", ".5f")
show("distance below Tc in amplitude test", below[0], "K")
show("P(0)^2, full over one-mode, there, on this grid", amp_ratio, "", ".5f")
show("temperature of use", T_use, "K")
show("P(0) at use, full equation", 100 * P_full, "uC/cm2", ".2f")
show("P(0) at use, one-mode law", 100 * P_mode, "uC/cm2", ".2f")
show("P(0) at use, local Landau value", 100 * P_local, "uC/cm2", ".2f")
show("background permittivity for Pz", eps_back, "")
show("film average of T0", T_mean, "K", ".2f")
show("out-of-plane ordering temperature, uniform in plane", Tc_out, "K", ".2f")
show("cosine profile period", 2 * np.pi / k_cos, "nm")
show("cosine change of dT, numerical", cos_num, "K", ".4f")
show("cosine change of dT, formula", cos_formula, "K", ".4f")
show("relative rise of g or a0 at surface", change, "")
show("change of dT from g(z), numerical", g_num, "K", ".4f")
show("change of dT from g(z), formula", g_formula, "K", ".4f")
show("change of dT from a0(z), numerical", a_num, "K", ".4f")
show("change of dT from a0(z), formula", a_formula, "K", ".4f")
show("lattice spacing", cell, "nm")
show("lattice change of dT, numerical", lat_num, "K", ".5f")
show("lattice change of dT, formula", lat_formula, "K", ".5f")
show("free-surface change of dT, this film", slab_shift(half), "K", ".2e")
show("thin-film half-thickness, same kappa", thin, "nm")
show("free-surface change of dT, thin film", slab_shift(thin), "K", ".4f")
show("surface tensile misfit vs centre", 100 * misfit, "%")
show("rise of surface T0 by that misfit", strain_shift, "K", ".2f")
show("dT with that misfit", dT_strained, "K", ".3f")
show("misfit that flattens the maximum", 100 * misfit_flat, "%", ".3f")
show("flexoelectric coupling", flexo, "V")
show("shear modulus c44", c44 / 1e9, "GPa")
show("dT if g is softened by that coupling", dT_flexo, "K", ".3f")
show("electrode screening length", screen, "nm")
show("electrode gap", gap / 1000, "um")
show("electrode lowering of Tc, upper bound", electrode_shift, "K", ".3f")
show("stripe domain width", domain, "nm")
show("domain lowering of Tc", domain_shift, "K", ".4f")
show("fluctuation shift per e-fold, no stray field", fluct, "K", ".2f")
show("surrounding permittivity, rough", eps_around, "")
show("wave number times l for stray field", q_ell, "")
show("stray-field to gradient cost ratio, thin sheet", stray, "", ".1f")
show("fluctuation shift per e-fold, thin-sheet stray field", fluct * angle_avg, "K", ".2f")
print("all good")
```

Printed output:

```
Curie constant: 1e+05 K
gradient stiffness g: 1e-10 J m^3/C^2
quartic coefficient b: 1e+09 J m^5/C^4
coefficient a0: 1.129e+06 J m/(C^2 K)
maximum Curie temperature Tm: 350 K
half-thickness: 20 nm
fall of T0, centre to surface: 100 K
curvature kappa: 0.5 K/nm^2
D = g/a0: 88.54 nm^2 K
mode length l: 4.338 nm
mode full width at half maximum: 10.22 nm
depression dT, formula: 4.7048 K
depression dT, discretized operator: 4.7048 K
second level, discretized operator: 14.1145 K
third level, discretized operator: 23.5241 K
transition temperature Tc: 345.30 K
numerical exponent in kappa: 0.50000
numerical exponent in g: 0.50000
distance below Tc in amplitude test: 0.05 K
P(0)^2, full over one-mode, there, on this grid: 0.99992
temperature of use: 300 K
P(0) at use, full equation: 23.65 uC/cm2
P(0) at use, one-mode law: 26.90 uC/cm2
P(0) at use, local Landau value: 23.76 uC/cm2
background permittivity for Pz: 10
film average of T0: 316.67 K
out-of-plane ordering temperature, uniform in plane: 316.76 K
cosine profile period: 62.83 nm
cosine change of dT, numerical: -0.0560 K
cosine change of dT, formula: -0.0553 K
relative rise of g or a0 at surface: 0.5
change of dT from g(z), numerical: 0.0825 K
change of dT from g(z), formula: 0.0830 K
change of dT from a0(z), numerical: 0.0257 K
change of dT from a0(z), formula: 0.0277 K
lattice spacing: 0.4 nm
lattice change of dT, numerical: -0.00250 K
lattice change of dT, formula: -0.00250 K
free-surface change of dT, this film: -2.95e-08 K
thin-film half-thickness, same kappa: 8 nm
free-surface change of dT, thin film: -0.7031 K
surface tensile misfit vs centre: 0.1 %
rise of surface T0 by that misfit: 19.32 K
dT with that misfit: 4.226 K
misfit that flattens the maximum: 0.518 %
flexoelectric coupling: 1 V
shear modulus c44: 120 GPa
dT if g is softened by that coupling: 4.505 K
electrode screening length: 0.02 nm
electrode gap: 10 um
electrode lowering of Tc, upper bound: 0.400 K
stripe domain width: 100 nm
domain lowering of Tc: 0.0874 K
fluctuation shift per e-fold, no stray field: 1.85 K
surrounding permittivity, rough: 1000
wave number times l for stray field: 0.3
stray-field to gradient cost ratio, thin sheet: 125.6
fluctuation shift per e-fold, thin-sheet stray field: 0.16 K
all good
```
